Interface Roughness and the Width of an Intersubband Line, part 2

Light excites electrons from subband 0 to subband 1 of a quantum well; the problem is how static interface roughness broadens this transition. Both subbands have in-plane mass m. An electron of in-plane momentum k has kinetic energy ε_k = ħ²k²/2m and speed v = ħk/m. Level n has energy E_n, and E₁₀ = E₁ − E₀.

For a square well of width L and barrier height V_b, with K² = 2mE/ħ², κ² = 2m(V_b − E)/ħ² and tan δ = K/κ, levels 0 and 1 are the solutions N = 1 and 2 of

KL + 2δ = Nπ, N = 1, 2, …  (2)

An inward displacement h of interface i, at z_i, shifts level n, with wave function ψ_n, by δE_n:

F_{n,i} = V_b |ψ_n(z_i)|²,  δE_n = F_{n,i} h.  (1)

F_n = 2E_n/(L + 2/κ_n).  (3)

The random heights h_i, of rms value Δ and correlation length Λ, are independent for different interfaces and satisfy

⟨h_i(r) h_i(r′)⟩ = Δ² exp(−|r − r′|²/Λ²).  (5)

The in-plane potential is V_n(r) = Σ_i F_{n,i}h_i(r), with plane-wave matrix elements V_n(k,l). The polarization summed over all momenta decays at the golden-rule rate Γ/ħ, with

Γ(ε_k) = π Σ_l ⟨|V₀(k,l) − V₁(k,l)|²⟩ δ(ε_k − ε_l).  (9)

This is the difference law. Γ is the half width of a Lorentzian in photon energy, and 2Γ the full width. The sum law has |V₀|² + |V₁|² in place of the squared difference. It omits the coherence that scattering returns from other momenta, and holds for a single excited momentum.

With G = Σ_i (F_{0,i} − F_{1,i})², x = k²Λ²/2, momentum transfer q, scattering angle θ and the modified Bessel function I₀,

Γ = (mΔ²Λ²/2ħ²) Σ_i (F_{0,i} − F_{1,i})² ∫₀^π dθ exp(−q²Λ²/4),  (11)

Γ = (πmΔ²Λ²/2ħ²) G e^{−x} I₀(x).  (12)

For kΛ ≫ 1,

Γ → √π mΔ²Λ G/(2ħ²k) = √π Δ²Λ G/(2ħv).  (13)

The second-order shifts D_k of the transition energy move the line of each k without broadening it, and are not included in Γ.

**(e) Obtain the fast-electron limit from the phase that an electron gathers along its path. What happens when the electron is too slow for the golden rule?**

*Solution.* For kΛ ≫ 1 a wave packet follows a nearly straight path. Its parts in the two subbands see different potentials, and their relative phase changes by

φ(t) = −(1/ħ) ∫₀^t du [V₁(r(u)) − V₀(r(u))].

If the heights are Gaussian random variables, so is φ, and the averaged coherence is ⟨e^{iφ}⟩ = exp(−⟨φ²⟩/2). Along the path the correlation of V₁ − V₀ at two times separated by u is GΔ² exp(−v²u²/Λ²). For t ≫ Λ/v,

⟨φ²⟩ = (t/ħ²) GΔ² ∫_{−∞}^{∞} du exp(−v²u²/Λ²) = (t/ħ²) GΔ² √π Λ/v.

Setting ⟨φ²⟩/2 = Γt/ħ gives √π Δ²ΛG/(2ħv), which is (13). The difference of the couplings enters because a potential common to both subbands cancels in the relative phase.

If the coherence is lost before the electron leaves one patch, the potential is constant during the decay. Then ⟨φ²⟩ = σ²t²/ħ² with σ = Δ√G, and the line is a Gaussian of rms width σ that maps the distribution of local transition energies. Motion over many patches averages this distribution and narrows the line. By (13) the ratio of Γ to ħv/Λ is (√π/2)[σΛ/(ħv)]². The golden rule therefore requires σΛ/(ħv) ≪ 1: the phase gathered in one patch must be small. It also requires Γ ≪ ε_k, which fails for the slowest electrons.

**(f) Test the difference law on waves moving in explicit random potentials, without using the kinetic equation.**

*Solution.* Start both subbands with the same plane wave k, and let χ₀ and χ₁ evolve in the potentials F₀W(r) and F₁W(r), where W is one random function with the correlation (5). The overlap ⟨χ₀|χ₁⟩ is the sum of the coherences over all momenta, so its average over W should decay at the rate Γ/ħ of the difference law. The product ⟨χ₀|k⟩⟨k|χ₁⟩ is the coherence at the initial momentum, which should follow the sum law.

In units with ħ = m = Λ = 1, take an rms value 0.2 of W and k = 1.999. Then x ≈ 2.00 and e^{−x}I₀(x) ≈ 0.135 × 2.28 = 0.309. For F₀ = 1 and F₁ = 0.5 formula (12) gives

Γ = (π/2) × 0.2² × 0.5² × 0.309 = 0.00485.

In the sum law 0.5² is replaced by 1² + 0.5² = 1.25, which gives 0.02425. The decay measured over 24 random potentials is 0.00481 for the total polarization and 0.0238 for the single momentum.

For F₀ = 1 and F₁ = −1 the order is reversed: the difference law gives 0.0776 and the sum law 0.0388. The measured values are 0.0764 and 0.0385. All four agree with their respective predictions within 2 %, while the two laws differ by a factor of five in the first case and two in the second. The same potentials thus yield both laws, depending on whether the coherence is summed over momenta or read only at the momentum that was excited at the start.

**(g) Find the width for an 8.0 nm well with barrier 0.52 eV, mass 0.043 electron masses, Δ = 0.10 nm and Λ = 8.0 nm, for an electron of kinetic energy k_BT at 300 K.**

*Solution.* Condition (2) gives the levels 76.7 and 291.7 meV, hence E₁₀ = 215.0 meV, a photon wavelength of about 5.8 µm. At ε_k = k_BT = 25.85 meV the momentum is k = 0.1708 nm⁻¹, so that

m/ħ² = k²/(2ε_k) = 0.1708²/(2 × 0.02585) = 0.564 eV⁻¹ nm⁻².

The decay constants follow from κ² = 2(m/ħ²)(V_b − E):

κ₀ = √(1.129 × 0.4433) = 0.707 nm⁻¹, κ₁ = √(1.129 × 0.2283) = 0.508 nm⁻¹.

Formula (3) then gives

F₀ = 2 × 76.7/(8.0 + 2.83) = 14.2 meV/nm,

F₁ = 2 × 291.7/(8.0 + 3.94) = 48.9 meV/nm.

The difference is 34.7 meV/nm at each interface. Derivatives of the level energies and a diagonalization of the well on a grid confirm these couplings. For the two interfaces together

G = 2 × 0.0347² = 0.00241 eV² nm⁻².

The electron has x = 0.934 and e^{−x}I₀(x) = 0.484. With Δ²Λ² = 0.64 nm⁴,

Γ = (π/2) × 0.564 × 0.64 × 0.00241 × 0.484 eV = 0.66 meV.

The full width is 2Γ = 1.32 meV, or 0.32 THz. A direct sum over final momenta gives the same value. The sum law would give 2.84 meV. The ratio of the two laws is 34.7²/(14.2² + 48.9²) = 0.46, and it does not depend on Δ, Λ or the electron energy, because these enter both laws through the same factor.

The conditions in (e) are met at this energy: Γ is 2.6 % of ε_k and 1.7 % of ħv/Λ. The potential in the upper subband, however, has an rms value of √2 F₁Δ = 6.9 meV, about a quarter of ε_k, so corrections of higher order cannot be ruled out in advance. Propagating waves as in (f) in random potentials of this strength gives a full width of about 1.30 meV, within about 2 % of the golden-rule value. With immobile electrons the same well would have σ = 0.10 × √2 × 34.7 = 4.9 meV and a Gaussian full width of 2.355σ = 11.6 meV. Motion thus narrows the line by nearly a factor of nine.

At ε_k → 0 formula (12) gives a full width of 2.73 meV, but this limit lies outside its range of validity. About 5 % of a thermal population has an energy below the corresponding half width. The Boltzmann average of the Lorentzians has a full width of 1.22 meV, a little less than the line at k_BT. At the line centre a Lorentzian of fixed area has a height proportional to 1/Γ, which gives the faster electrons, with their narrower lines, more influence on the peak. This average leaves out the level shifts D_k of (b). For the present well they are about −1.8 meV at 0.1 k_BT and −0.1 meV at k_BT, and in this second-order theory they raise the thermal full width to about 1.4 meV.

**(h) Estimate the intersubband part of the roughness broadening and the other effects left out. How does the result stand beside a real quantum cascade laser?**

*Solution.* Roughness can also transfer an electron from subband 1 to subband 0, at a rate W₁₀. This empties the upper state and adds ħW₁₀/2 to Γ. The corresponding return term connects the coherence to its complex conjugate, which rotates in the opposite sense, and it averages out. The coupling at one interface is F₀₁ = V_bψ₀ψ₁, so F₀₁² = F₀F₁. The calculation in (d) applies with a final momentum k′ that satisfies ε_{k′} = ε_k + E₁₀:

Γ_inter = (mΔ²Λ²/2ħ²) Σ_i F_{0,i}F_{1,i} ∫₀^π dθ exp(−q²Λ²/4), q² = k² + k′² − 2kk′ cos θ.

Here k′ = 0.52 nm⁻¹, so the momentum transfer is at least k′ − k = 0.35 nm⁻¹, and the exponential is at most 0.14. Smooth roughness seldom supplies so much momentum. The intersubband part adds 0.055 meV to the full width at k_BT, about 4 % of the intrasubband part.

The assumption of parallel subbands matters far more. Take each subband mass to grow as m(1 + E_n/E_np), with a rough nonparabolicity energy E_np = 0.8 eV. The upper mass is then 1.245 times the lower one, and the transition energy falls by

25.85 × (1 − 1/1.245) = 5.1 meV

as the kinetic energy in the lower subband rises from zero to k_BT. If each Lorentzian of the thermal average is shifted accordingly and keeps its equal-mass width, the full width of the line grows from 1.22 to 7.6 meV. The level shifts D_k partly cancel this spread: they lower the transition energy most for slow electrons, whereas nonparabolicity lowers it most for fast ones. With both included the full width is about 5 meV. This is an estimate: with unequal masses the coherences rotate at different frequencies, and the perfect square in (9) is no longer guaranteed. The same nonparabolicity also acts on the motion across the well, which is ignored in all numbers above. With the mass m(1 + E/E_np) in the well, E₁₀ falls from 215 to about 178 meV and G falls to about 0.58 of its parabolic value, or to about half if the barrier is also made nonparabolic. The lower in-plane mass rises by about 14 %. The roughness width of a real well of this size is therefore uncertain by several tens of per cent, far more than the corrections listed below.

Phonons come next. An upper-state lifetime of 1 ps, a rough value for phonon emission, adds ħ/τ = 0.66 meV to the full width. If phonons also scatter electrons within each subband in a rough time of 0.2 ps, then ħ/τ = 3.3 meV for each subband, and half the sum of the rates would give a full width of 6.6 meV. The returning coherence modifies this figure, and it has not been calculated here.

Some further corrections to the roughness width are listed next, each taken with the other settings fixed.

- A barrier mass of 0.075 electron masses, a rough value, changes G by −0.5 % at zero in-plane momentum and by −3 % at the momentum of the k_BT electron. It also lowers E₁₀ to 202 meV and makes the upper in-plane mass about 6 % larger than the lower one.
- A bias field of 50 kV/cm changes it by −1.6 %.
- Widening the well by Δ changes F₁ − F₀ by −1.9 %, which indicates the size of the terms of second order in h.
- At a sheet density of 10¹¹ cm⁻² the Fermi energy at zero temperature is 5.6 meV, well below k_BT, so Boltzmann weights are a fair approximation.
- At this density, with a rough permittivity of 13, the screening wavenumber is 0.22/Λ. Screening at q = 1/Λ therefore reduces a bare potential by about 18 % for a strictly two-dimensional gas, or by about 14 % when the finite thickness of the well is included. Its effect on the difference V₀ − V₁ has not been calculated.

The mass, barrier, well width and roughness are round values in the rough range of mid-infrared InGaAs/InAlAs quantum cascade lasers. Their emission lines at room temperature are roughly 10 to 20 meV wide, about ten times the roughness width found here. By the rough estimates above, nonparabolicity and phonon scattering could account for much of the gap, but the phonon part is uncertain because its returning coherence has not been calculated. The roughness is also uncertain: in formula (12) Γ grows as Δ², so that Δ = 0.20 nm in place of 0.10 nm raises the full width at k_BT from 1.3 to 5.3 meV. The potential in the upper subband then has an rms value of about half of ε_k, and propagation of waves in such potentials gives about 5.0 meV, some 5 % below the golden rule. Furthermore, a laser's active region consists of several coupled wells, and every interface that either state reaches adds its own term (F₀ − F₁)².

For a designer who wants a narrow line, the quantity to reduce is Σ_i (F_{0,i} − F_{1,i})², at given Δ and Λ, independent interfaces and nearly parallel subbands. An interface where both states have the same density contributes nothing to it, even though it scatters electrons in both subbands. An interface that only one state reaches contributes its full F². A scattering rate or a mobility measured in one subband does not by itself determine the linewidth, since it contains one of the two couplings and not their difference. The main values used in (f) to (h), apart from those that involve the level shifts D_k and a few side estimates, are collected in the numerical output.

Table of computed values

```
WAVE PROPAGATION TEST (hbar = m = corr. length = 1)
start momentum 1.999, rms potential 0.2, samples 24
couplings 1.0, 0.5: difference law 0.00485, sum law 0.02425
  measured decay, total polarization 0.00481
  measured decay, single momentum    0.02378
couplings 1.0, -1.0: difference law 0.07759, sum law 0.03879
  measured decay, total polarization 0.07638
  measured decay, single momentum    0.03851
WELL (rough round values)
mass 0.043 m_e, barrier 0.52 eV, width 8.0 nm
rms height 0.1 nm, correlation length 8.0 nm, T 300 K
levels 76.7 and 291.7 meV, spacing 215.0 meV
couplings per interface F0 14.16, F1 48.86 meV/nm
difference F1-F0 34.70 meV/nm
kT 25.85 meV, momentum at E=kT 0.1708 1/nm
x = k^2 Lam^2/2 = 0.9337, exp(-x) I0(x) = 0.4836
HWHM at E=kT 0.661 meV, FWHM 1.321 meV
FWHM by momentum sum 1.321 meV
FWHM by the sum law (wrong) 2.840 meV
ratio difference law / sum law 0.465
FWHM at E=0 2.732 meV
thermal line FWHM 1.22 meV
NEGLECTED EFFECTS
intersubband roughness adds to FWHM 0.055 meV
nonparabolicity energy (rough) 0.8 eV, mass ratio upper/lower 1.245
spread of transition energy over kT 5.09 meV
thermal line FWHM with this spread 7.60 meV
barrier mass 0.075 m_e (rough): F1-F0 34.60 meV/nm
  FWHM changes by factor 0.995
bias field 50 kV/cm: FWHM changes by factor 0.984
well wider by rms height: F1-F0 changes by -1.9 %
upper-level phonon emission, rough time 1.0 ps: hbar/time 0.66 meV
intrasubband phonon scattering, rough time 0.2 ps: hbar/time 3.29 meV
sheet density 1e+11 1/cm2: Fermi energy at T=0 5.57 meV
relative permittivity 13 (rough): screening wavenumber x Lam 0.215
HWHM/E at E=kT 0.0256
HWHM x Lam/(hbar v) at E=kT 0.0175
share of carriers with E below HWHM(E=0) 5.1 %
upper-level density decay length in barrier 0.99 nm
```
